\section*{Which rare-earth levels in a cubic crystal field have fixed eigenvectors, part 1}

(Sections cited here and not found follow in the second part.)

\section{The allowed operators}

Q: A rare-earth ion on a cubic site has $2J+1$ states in its lowest multiplet. Why should two numbers describe their splitting?

A: Because of three assumptions. The crystal field is a one-electron potential acting within $4f^n$; it is weak compared with the distance to other multiplets, so only matrix elements within one $J$ are kept; and the site group is $O$, $O_h$ or $T_d$. Expand the potential in harmonics of rank $k$. Between two $l=3$ orbitals the matrix element vanishes unless $k\le 6$ (triangle rule) and $k$ is even (parity). Rank 0 shifts all states equally and is dropped. The number of rank-$k$ combinations invariant under a group is the group average of the character $\chi_k(\phi)=\sum_{m=-k}^{k}\cos m\phi$. The group $O$ has the identity, eight rotations by $2\pi/3$, nine by $\pi$ and six by $\pi/2$:
\begin{align}
n_k&=\tfrac1{24}\left[\chi_k(0)+8\chi_k(\tfrac{2\pi}3)+9\chi_k(\pi)+6\chi_k(\tfrac\pi2)\right],\\
n_2&=\tfrac1{24}(5-8+9-6)=0,\quad n_4=\tfrac1{24}(9+0+9+6)=1,\nonumber\\
n_6&=\tfrac1{24}(13+8+9-6)=1.\nonumber
\end{align}
One invariant of rank 4 and one of rank 6 remain, each with a free coefficient. Even harmonics are unchanged by inversion, and multiplying the improper elements of $O_h$ or $T_d$ by inversion gives $O$, so the count holds for all three groups. For $T$ and $T_h$, which lack the rotations by $\pi/2$ and six of those by $\pi$, $n_6=(13+8+3)/12=2$, and two parameters are not enough.

Q: What are these two invariants?

A: Put $z$ along a fourfold axis, and let $u=x+iy$, $\bar u=x-iy$. The function $u^k$ is the rank-$k$ harmonic of highest weight, and $L_-=\bar u\,\partial_z-z(\partial_x-i\partial_y)$ generates the others. From $L_-u=-2z$, $L_-z=\bar u$, $L_-r^2=0$ and $u\bar u=r^2-z^2$,
\begin{equation}
L_-\,u^qf_q=u^{q-1}f_{q-1},\qquad f_{q-1}=-2qzf_q+(r^2-z^2)f_q',
\end{equation}
where the prime is $\partial_z$ at fixed $r^2$. For $k=4$, starting at $f_4=1$, the recursion gives $f_3=-8z$, $f_2=8(7z^2-r^2)$, $f_1=-48(7z^3-3zr^2)$ and $f_0=48P_{40}$. For $k=6$, starting at $f_6=1$, it gives $f_5=-12z$, $f_4=12(11z^2-r^2)$, $f_3=-120(11z^3-3zr^2)$, $f_2=360(33z^4-18z^2r^2+r^4)$, $f_1=-2880(33z^5-30z^3r^2+5zr^4)$ and $f_0=2880P_{60}$. Here
\begin{align}
P_{40}&=35z^4-30z^2r^2+3r^4,\\
P_{60}&=231z^6-315z^4r^2+105z^2r^4-5r^6.
\end{align}
A rotation by $\pi/2$ about $z$ multiplies $u^q$ by $i^q$, so only $q=0,\pm4$ survive. A rotation by $\pi$ about $x$ exchanges $u$ and $\bar u$ and reverses $z$, so $q=\pm4$ enter as $P_{44}=\frac12(u^4+\bar u^4)$ and $P_{64}=(11z^2-r^2)P_{44}$. The invariant must take equal values at the equivalent points $(0,0,1)$ and $(1,0,0)$. $P_{44}$ or $P_{64}$ alone does not, so the invariants are $P_{40}+aP_{44}$ and $P_{60}+bP_{64}$, with
\begin{equation}
8=3+a,\qquad 16=-5-b,\qquad\text{so}\quad a=5,\quad b=-21.
\end{equation}
The condition is only necessary, but one invariant is known to exist, so this is it.

Q: Those are functions of position. How do they become operators on $|m\rangle$ without ordering ambiguities?

A: By the Wigner-Eckart theorem, within one $J$ any rank-$k$ tensor is a constant times any other, and the constant is absorbed in the free coefficient. So one rank-$k$ tensor built from $\mathbf J$ (in units of $\hbar$, $X=J(J+1)$) is needed. The operator $J_+^k$ commutes with $J_+$ and raises $m$ by $k$, so it is a highest-weight component, and $[J_-,\cdot\,]$ plays the part of $L_-$. The two families are produced by the same lowering from highest weight $k$, hence transform alike under rotations. From $[J_-,J_+]=-2J_z$ and $J_zJ_+^a=J_+^a(J_z+a)$,
\begin{equation}
[J_-,J_+^q]=-\sum_{a=0}^{q-1}J_+^{q-1}\,2(J_z+a)=-qJ_+^{q-1}(2J_z+q-1).
\end{equation}
Also $g(J_z)J_-=J_-g(J_z-1)$ and $J_+J_-=X-J_z^2+J_z$. Therefore $[J_-,J_+^qg_q(J_z)]=J_+^{q-1}g_{q-1}(J_z)$ with
\begin{equation}
g_{q-1}(m)=-q(2m+q-1)g_q(m)+(X-m^2+m)\left[g_q(m)-g_q(m-1)\right].
\end{equation}
For $k=4$: $g_3=-4(2m+3)$, $g_2=8(7m^2+14m+9-X)$, $g_1=-24(2m+1)(7m^2+7m+6-3X)$, $g_0=48\,O_{40}$. For $k=6$:
\begin{align}
g_5&=-6(2m+5),\qquad g_4=12(11m^2+44m+50-X),\nonumber\\
g_3&=-60(2m+3)(11m^2+33m+40-3X),\nonumber\\
g_2&=360\,[33m^4+132m^3+(273-18X)m^2\nonumber\\
&\qquad+(282-36X)m+120-26X+X^2],\nonumber\\
g_1&=-1440(2m+1)[33m^4+66m^3+(147-30X)m^2\nonumber\\
&\qquad+(114-30X)m+60-40X+5X^2],\nonumber
\end{align}
and $g_0=2880\,O_{60}$. Dividing by the same constants 48, 2880 and 12 as for the polynomials gives the Stevens operators:
\begin{align}
O_{40}&=35m^4-(30X-25)m^2+3X^2-6X,\\
O_{60}&=231m^6-(315X-735)m^4+(105X^2-525X+294)m^2\nonumber\\
&\quad-5X^3+40X^2-60X,
\end{align}
with $m$ standing for $J_z$. For $q=4$, moving $K=11J_z^2-X-38$ through $J_+^4$ gives $\frac12\{K,J_+^4\}=J_+^4[\frac{11}2(m^2+(m+4)^2)-X-38]=J_+^4\,g_4/12$. The rotation by $\pi$ about $x$ exchanges $J_+$ and $J_-$ and leaves $K$ alone, so $O_{44}=\frac12(J_+^4+J_-^4)$ and $O_{64}=\frac14\{K,J_+^4+J_-^4\}$. The Hamiltonian is
\begin{equation}
H=B_4O_4+B_6O_6,\qquad O_4=O_{40}+5O_{44},\quad O_6=O_{60}-21O_{64},
\end{equation}
with $B_4,B_6$ in joules. With Condon-Shortley phases the matrices are real and symmetric, and the off-diagonal elements are
\begin{align}
\langle m+4|O_4|m\rangle&=\tfrac52s_m,\nonumber\\
\langle m+4|O_6|m\rangle&=-\tfrac{21}2(11m^2+44m+50-X)\,s_m,\label{off}\\
s_m&=\prod_{j=0}^3\sqrt{X-(m+j)(m+j+1)}.\nonumber
\end{align}
Since $J_+^k=0$ for $k>2J$, every rank-$k$ component then vanishes: $O_6=0$ for $J<3$ and $H=0$ for $J<2$.

\section{The parameters $W$ and $x$}

Q: $B_4$ and $B_6$ already fix $H$. Why trade them for other parameters, and from what are $F(4)$ and $F(6)$ derived?

A: Multiplying $H$ by a nonzero constant leaves its eigenvectors unchanged, so they depend on one ratio, and it helps to separate a scale from a bounded shape parameter. The numbers $F_4=F(4)$ and $F_6=F(6)$ are not derived. They are positive constants that scale down the elements of $A=O_4/F_4$ and $B=O_6/F_6$, which still reach 1001 at $J=7$. They balance the two matrices only roughly: with the values tabulated below, the ratio of Frobenius norms $\|B\|/\|A\|$ lies between 0.55 and 2.2 for most $J$, but is 5.3 at $J=3$, 13.5 at $J=5$ and 4.1 at $J=13/2$. Here they are the greatest common divisors of the diagonal elements of $O_{40}$ and $O_{60}$, which are integers, except for the chosen pairs $(60,2520)$ at $J=9/2$ and $(60,13860)$ at $J=8$, where the divisors are $(84,5040)$ and $(420,13860)$.

Write $H=\alpha A+\beta B$ with $\alpha=B_4F_4$, $\beta=B_6F_6$. A line through the origin of the $(\alpha,\beta)$ plane, other than $\beta=0$, cuts the upper half of the diamond $|\alpha|+|\beta|=1$ once, at a point $(x,1-|x|)$ with $|x|<1$. Any point of the line is a real multiple $W$ of that point:
\begin{equation}
B_4F_4=Wx,\qquad B_6F_6=W(1-|x|),\qquad H=W\left[xA+(1-|x|)B\right].
\end{equation}
This is the Lea-Leask-Wolf parametrisation.

Q: Is the map invertible?

A: For $B_6\ne0$ it is. Adding the moduli of the two equations gives $|W|\,|x|+|W|(1-|x|)$, and $1-|x|>0$ fixes the sign:
\begin{equation}
|W|=|B_4F_4|+|B_6F_6|,\qquad \operatorname{sgn}W=\operatorname{sgn}B_6,\qquad x=\frac{B_4F_4}W .
\end{equation}
Dividing the two equations gives $x/(1-|x|)=B_4F_4/(B_6F_6)$, which rises monotonically from $-\infty$ to $\infty$ on $-1<x<1$. The value $x=0$ is a pure sixth-rank field. For $B_6=0$ the pairs $(W,1)$ and $(-W,-1)$ give the same $H$, so the two ends of the interval are one field with the level order inverted. For $J<3$, $B=0$ and $x$ has no content. A change of convention to $F_4',F_6'$ multiplies $x/(1-|x|)$ by $F_4'F_6/(F_4F_6')$, so a value of $x$ means something only together with its $F$ values.

\section{Levels with fixed eigenvectors}

Q: If the eigenvectors depend on $x$, how can any of them be independent of it?

A: Through symmetry. $A$ and $B$ each commute with all rotation matrices $D(g)$ of the cubic group. To include half-integer $J$ we use the double group of 48 matrices $U\in SU(2)$, where $U$ and $-U$ give the same $3\times3$ rotation $R$. Each $R$ is a signed permutation matrix; dropping the signs gives a permutation matrix $|R|$, which also represents the group. The characters follow: $\Gamma_2=\det|R|$, $\Gamma_3=\operatorname{tr}|R|-1$ (the invariant vector $(1,1,1)$ removed), $\Gamma_4=\operatorname{tr}R$, $\Gamma_5=\Gamma_4\Gamma_2$, $\Gamma_6=\operatorname{tr}U$, $\Gamma_7=\Gamma_6\Gamma_2$, $\Gamma_8=\Gamma_6\Gamma_3$. For angles in $[0,\pi]$, with $C_2$ about a cube axis and $C_2'$ about a face diagonal:

\begin{center}
\begin{tabular}{lrrrrr}
 &$E$&$8C_3$&$3C_2$&$6C_4$&$6C_2'$\\
$\Gamma_1$&1&1&1&1&1\\
$\Gamma_2$&1&1&1&$-1$&$-1$\\
$\Gamma_3$&2&$-1$&2&0&0\\
$\Gamma_4$&3&0&$-1$&1&$-1$\\
$\Gamma_5$&3&0&$-1$&$-1$&1\\
$\Gamma_6$&2&1&0&$\sqrt2$&0\\
$\Gamma_7$&2&1&0&$-\sqrt2$&0\\
$\Gamma_8$&4&$-1$&0&0&0
\end{tabular}
\end{center}

Averaged over all 48 matrices (under $U\to-U$ the characters $\Gamma_1$ to $\Gamma_5$ are unchanged and $\Gamma_6$ to $\Gamma_8$ change sign) the rows are orthonormal, so each is irreducible, and the squared dimensions add to 48, so none is missing. Under $U\to-U$ the characters of $\Gamma_{6,7,8}$ and of half-integer $J$ both change sign, so the multiplicity is $n_\Gamma=\frac1{24}\sum\chi_\Gamma\chi_J$ over these 24 elements. For $J=15/2$, $\chi_J=\sin8\phi/\sin(\phi/2)$ is $16,-1,0,0,0$, so $n_6=n_7=(32-8)/24=1$ and $n_8=(64+8)/24=3$.

Now let $\Gamma$, of dimension $d$, occur once. Its subspace is the range of $P_\Gamma=\frac d{48}\sum_g\chi_\Gamma(g)D(g)$, which contains no reference to $H$. Since $A$ commutes with $P_\Gamma$, it maps this subspace into itself and has an eigenvalue $e_4$ there. If $Av=e_4v$ then $AD(g)v=D(g)Av=e_4D(g)v$, so the eigenspace is invariant under the group, and by irreducibility it is the whole subspace. The same holds for $B$ with a number $e_6$. Every vector of the subspace is then an eigenvector for all $x$, with
\begin{equation}
E=W\left[x\,e_4+(1-|x|)\,e_6\right].\label{lin}
\end{equation}
The slope of $E/W$ is $e_4+e_6$ for $x<0$ and $e_4-e_6$ for $x>0$. The kink of $-2e_6$ belongs to the corner of the diamond and not to the physics, since $E=e_4B_4F_4+e_6B_6F_6$ is linear in the fields.

Q: A sum over 48 matrices is not something I can check. Can such a vector be found by hand?

A: Yes. $H$ connects only $m$ values differing by 4, so it splits into four sectors of $m$ modulo 4, the eigenspaces of the fourfold rotation about $z$. The partners of $\Gamma_4$ (a vector) lie in sectors $0,\pm1$ and those of $\Gamma_6$ (a spin) in $\pm\frac12$. A factor $\Gamma_2=-1$ for $C_4$ shifts the sector by 2, so $\Gamma_2$ lies in 2, $\Gamma_5$ in $2,\pm1$ and $\Gamma_7$ in $\frac52,\frac32$. $\Gamma_3$ has characters 0 for $C_4$ and 2 for $C_4^2$, hence eigenvalues $\pm1$ and sectors $0,2$; then $\Gamma_8$ has one partner in each half-integer sector.

For $J=7/2$, $D^J=\Gamma_6+\Gamma_7+\Gamma_8$, and the sector $\{\frac52,-\frac32\}$ holds $\Gamma_7$ and $\Gamma_8$. With $X=63/4$, $s_{-3/2}=\sqrt{15\cdot16\cdot15\cdot12}=120\sqrt3$, and the bracket in (\ref{off}) is $\frac{99}4-66+50-\frac{63}4=-7$. With $F=(60,1260)$ the off-diagonal elements are $300\sqrt3/60$ and $8820\sqrt3/1260$, and the diagonal ones come from $O_{40}$ and $O_{60}$:
\begin{equation}
A=\begin{pmatrix}-13&5\sqrt3\\5\sqrt3&-3\end{pmatrix},\qquad B=\begin{pmatrix}-5&7\sqrt3\\7\sqrt3&9\end{pmatrix}.
\end{equation}
Acting on $(\sqrt3,-1)$, $A$ gives $(-18\sqrt3,18)$ and $B$ gives $(-12\sqrt3,12)$: a common eigenvector with $e_4=-18$, $e_6=-12$. The traces $-16$ and 4 give the orthogonal vector $e_4=2$, $e_6=16$. In the sector $\{\frac12,-\frac72\}$, $A$ has diagonal $9,7$ and off-diagonal $\frac52\sqrt{7\cdot12\cdot15\cdot16}/60=\sqrt{35}$, so its eigenvalues are $8\pm6$. The value 2, shared by both sectors, is $\Gamma_8$; then $-18$ is $\Gamma_7$ and 14 is $\Gamma_6$.

\section{Levels whose eigenvectors move}

Q: You have shown that single occurrence is sufficient. What happens when $\Gamma$ occurs $n>1$ times?

A: A sector that meets $\Gamma$ then holds $n$ partners of the same kind, and nothing in the symmetry forbids $A$ and $B$ to mix them. For $J=9/2$, $D^J=\Gamma_6+2\Gamma_8$, and the sector $\{\frac52,-\frac32\}$ holds only the two $\Gamma_8$. With $s_{-3/2}=\sqrt{24\cdot25\cdot24\cdot21}$, bracket $-16$ and $F=(60,2520)$,
\begin{equation}
A=\begin{pmatrix}-23.8&22.913\\22.913&4.2\end{pmatrix},\qquad B=\begin{pmatrix}20&36.661\\36.661&12\end{pmatrix}.
\end{equation}
Two symmetric $2\times2$ matrices that share one eigenvector share the orthogonal one too, and so commute. Here
\begin{align}
[A,B]_{12}&=A_{12}(B_{22}-B_{11})-B_{12}(A_{22}-A_{11})\nonumber\\
&=22.913(-8)-36.661(28)=-1209.8,
\end{align}
so they share none. To see the motion, write $h=H/W$ as its mean diagonal plus $\rho\begin{pmatrix}\cos2\theta&\sin2\theta\\ \sin2\theta&-\cos2\theta\end{pmatrix}$ with $\rho>0$. This matrix has the eigenvector $(\cos\theta,\sin\theta)$ with eigenvalue $+\rho$, and $\rho\cos2\theta=\frac12(h_{11}-h_{22})$, $\rho\sin2\theta=h_{12}$. At $x=0.5$, $h_{11}-h_{22}=\frac12(-28+8)=-10$ and $2h_{12}=22.913+36.661=59.574$, so $2\theta$ lies in the second quadrant and $\theta=49.8^\circ$. At $x=-0.5,\,0,\,1$ the angle is $18.7^\circ$, $41.9^\circ$, $60.7^\circ$.

A level whose representation occurs only once has eigenvectors independent of $x$, whereas the two $\Gamma_8$ levels at $J=9/2$ have eigenvectors that move. It remains to examine repeated representations at other $J$, to list the fixed vectors, and to work out energies and magnetic moments for an example.

Numerical values quoted here were computed with a short program.
